**Edge-dislocation strain scattering: relaxation time and mobility**

The program tests $\tau=8\hbar E_\perp[(1-\nu)/(1-2\nu)]^2/(NE_1^2b^2)$ and the resulting nondegenerate mobility $\mu=2e\tau(kT)/m$. Here $E_\perp$ is the kinetic energy across the lines, $N$ their areal density, $E_1$ the band-edge shift per unit dilatation, $b$ the Burgers length, $\nu$ Poisson's ratio and $m$ the carrier mass. It asserts the elastic field symbolically and by circuit integrals, then carries a direct two-dimensional Fourier quadrature through the golden rule to the mobility at 200, 300 and 400 K. It also asserts that two perpendicular Burgers directions make $\tau$ a true relaxation time, and compares the aligned case with an angular-grid solution. Further assertions cover random line directions, the eikonal phase and the charged-line rate. The output shows a mobility of $2.11\times10^5\ \mathrm{cm^2/Vs}$ at 300 K and a temperature exponent of 1 within the parabolic Born model for nondegenerate carriers and an unscreened potential. The printed estimates indicate that nonparabolicity and the failure of the Born approximation both weaken the linear law for these parameters, though the straight-path (eikonal) estimate overstates the Born error.

## Verification by program

```python
"""
Result under test: scattering of carriers by the dilatation field of parallel
edge dislocations (Born approximation, Burgers vectors spread evenly in plane):
  tau(E) = 8 hbar E / (N E1^2 b^2) * ((1-nu)/(1-2nu))^2
  mobility = 16 e hbar kT / (m N E1^2 b^2) * ((1-nu)/(1-2nu))^2
E: kinetic energy of motion normal to the lines, N: lines per area,
E1: band-edge shift per unit dilatation, b: Burgers length, nu: Poisson ratio,
m: effective mass. Working units: eV, nm, s; mobility in cm2/Vs.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import j0, gamma

pi = np.pi
hbar = const.hbar / const.e                       # eV s
k_B = const.k / const.e                           # eV/K

# Rough model parameters, regime of a lightly doped n-type InAs film
mass_ratio = 0.023
E1 = 5.0                                          # eV
burgers = 0.43                                    # nm
nu = 0.35
N_cm = 1.0e10                                     # cm^-2
N = N_cm * 1e-14                                  # nm^-2
T0 = 300.0                                        # K
n_cm = 5.0e15                                     # cm^-3
gap = 0.35                                        # eV
eps_r = 15.0
line_charge = 0.1                                 # elementary charges per nm
mu_lattice = 3.0e4                                # cm2/Vs, rough input

mass = mass_ratio * const.m_e
h2m = const.hbar**2 / mass / const.e * 1e18       # hbar^2/m in eV nm^2
e_over_m = const.e / mass * 1e4                   # cm2/(V s^2)
A = E1 * burgers * (1 - 2*nu) / (2*pi*(1 - nu))   # eV nm
kT0 = k_B * T0
elastic_factor = ((1 - nu) / (1 - 2*nu))**2


def tau_formula(E):
    return 8 * hbar * E / (N * E1**2 * burgers**2) * elastic_factor


def mobility_formula(T):
    return (16 * e_over_m * hbar * k_B * T
            / (N * E1**2 * burgers**2) * elastic_factor)


# ---- Elastic field: equilibrium, dilatation, Burgers circuit, line force ----
x, y = sp.symbols('x y', real=True)
v, bs = sp.symbols('v b', positive=True)
r2 = x**2 + y**2
ux = bs/(2*sp.pi) * (sp.atan(y/x) + x*y/(2*(1 - v)*r2))
uy = -bs/(2*sp.pi) * ((1 - 2*v)/(4*(1 - v))*sp.log(r2)
                      + (x**2 - y**2)/(4*(1 - v)*r2))
dilatation = sp.simplify(sp.diff(ux, x) + sp.diff(uy, y))
assert sp.simplify(dilatation + bs*(1 - 2*v)*y/(2*sp.pi*(1 - v)*r2)) == 0
for comp, coord in ((ux, x), (uy, y)):
    balance = ((1 - 2*v)*(sp.diff(comp, x, 2) + sp.diff(comp, y, 2))
               + sp.diff(dilatation, coord))
    assert sp.simplify(balance) == 0

grads = [sp.simplify(sp.diff(c, s)).subs({v: sp.Rational(7, 20), bs: 1})
         for c in (ux, uy) for s in (x, y)]
grad_fun = [sp.lambdify((x, y), g, 'numpy') for g in grads]
ang = 2*pi*(np.arange(400) + 0.5)/400
ca, sa = np.cos(ang), np.sin(ang)
uxx, uxy, uyx, uyy = [f(ca, sa) for f in grad_fun]
step = 2*pi/400
assert abs(np.sum(-uxx*sa + uxy*ca)*step - 1) < 1e-10
assert abs(np.sum(-uyx*sa + uyy*ca)*step) < 1e-10
lame = 2*0.35/(1 - 2*0.35)                        # lambda / shear modulus
sxx = lame*(uxx + uyy) + 2*uxx
syy = lame*(uxx + uyy) + 2*uyy
sxy = uxy + uyx
assert abs(np.sum(sxx*ca + sxy*sa)*step) < 1e-10
assert abs(np.sum(sxy*ca + syy*sa)*step) < 1e-10

# ---- Fourier transform of y/r^2 by direct two-dimensional quadrature ----
gl_x, gl_w = np.polynomial.legendre.leggauss(140)
ft_ang = 2*pi*np.arange(192)/192


def fourier_numeric(qx, qy):
    """Integral of y/r^2 exp(-i q.r) with a wide Gaussian cutoff."""
    q = np.hypot(qx, qy)
    R = 10/q
    r = 3*R*(gl_x + 1)
    w = 3*R*gl_w*np.exp(-(r/R)**2)
    along = qx*np.cos(ft_ang) + qy*np.sin(ft_ang)
    waves = np.exp(-1j*np.outer(r, along))
    return np.sum(w * (waves @ np.sin(ft_ang))) * 2*pi/192


for qx, qy in ((0.3, 0.8), (-1.1, 0.2)):
    expected = -2j*pi*qy/(qx**2 + qy**2)
    assert abs(fourier_numeric(qx, qy) - expected) < 1e-7*abs(expected)


# ---- Golden rule from the numerical matrix elements ----
def golden_rate(E, phi):
    """Momentum relaxation rate, two perpendicular Burgers directions."""
    k = np.sqrt(2*E/h2m)
    width = E/50
    kp = np.linspace(0.8*k, 1.2*k, 4001)
    delta = (np.exp(-((h2m*kp**2/2 - E)/width)**2/2)
             / (width*np.sqrt(2*pi)))
    shell = np.sum(kp*delta)*(kp[1] - kp[0])
    total = 0.0
    for th in 2*pi*(np.arange(12) + 0.5)/12:
        qx = k*(np.cos(phi + th) - np.cos(phi))
        qy = k*(np.sin(phi + th) - np.sin(phi))
        v2 = 0.5*A**2*(abs(fourier_numeric(qx, qy))**2
                       + abs(fourier_numeric(qy, -qx))**2)
        total += v2*(1 - np.cos(th))*2*pi/12
    return 2*pi/hbar*N*shell*total/(4*pi**2)


for phi in (0.0, 0.7):
    assert abs(golden_rate(kT0, phi)*tau_formula(kT0) - 1) < 1e-5

lag_x, lag_w = np.polynomial.laguerre.laggauss(4)
mu_numeric = {}
for T in (200.0, 300.0, 400.0):
    kT = k_B*T
    # (e/kT) <v_x^2 tau>, with v_x^2 averaged over direction = E/m
    mu_numeric[T] = e_over_m/kT*sum(
        w*kT*s/golden_rate(kT*s, 0.3) for s, w in zip(lag_x, lag_w))
    assert abs(mu_numeric[T]/mobility_formula(T) - 1) < 1e-5
exponent = np.log(mu_numeric[400.0]/mu_numeric[200.0])/np.log(2)
assert abs(exponent - 1) < 1e-5


# ---- When is tau a true solution of the Boltzmann equation? ----
def collision(g, phi, directions):
    """Angular collision integral; midpoint grid gives the principal value."""
    th = 2*pi*(np.arange(400) + 0.5)/400
    qx = np.cos(phi + th) - np.cos(phi)
    qy = np.sin(phi + th) - np.sin(phi)
    kernel = np.mean([(qy*np.cos(d) - qx*np.sin(d))**2
                      for d in directions], axis=0)/(qx**2 + qy**2)
    return np.sum(kernel*(g(phi) - g(phi + th))/(1 - np.cos(th)))*2*pi/400


for phi in (0.2, 1.0, 2.5):
    even = collision(np.cos, phi, (0, pi/2))
    assert abs(even - pi*np.cos(phi)) < 1e-8
    aligned = collision(np.cos, phi, (0,))
    assert abs(aligned - pi*np.cos(phi)*np.cos(2*phi)) < 1e-8
    for n in (3, 7):
        for f in (np.cos, np.sin):
            direct = collision(lambda p: f(n*p), phi, (0,))
            series = pi*(n*f(n*phi) + n/2*f((n + 2)*phi)
                         + (n - 2)/2*f((n - 2)*phi))
            assert abs(direct - series) < 1e-8


def aligned_ratio(first):
    """tau for parallel Burgers vectors over tau_formula, by harmonics."""
    odd = np.arange(1, 600, 2).astype(float)
    M = np.diag(odd) + np.diag(odd[:-1]/2, 1) + np.diag(odd[:-1]/2, -1)
    M[0, 0] = first
    rhs = np.zeros(len(odd))
    rhs[0] = 1
    return np.linalg.solve(M, rhs)[0]


ratio_along, ratio_across = aligned_ratio(0.5), aligned_ratio(1.5)
size = 1200
grid = 2*pi*np.arange(size)/size
denom = 1 - np.cos(grid[:, None] - grid[None, :])
np.fill_diagonal(denom, 1.0)
W = (1 + np.cos(grid[:, None] + grid[None, :]))/(2*denom)*2*pi/size
np.fill_diagonal(W, 0.0)
L = np.diag(W.sum(axis=1)) - W + 1.0/size         # last term lifts constants
for f, ratio in ((np.cos, ratio_along), (np.sin, ratio_across)):
    g = np.linalg.solve(L, f(grid))
    # omitted diagonal cell causes an error of the order of the grid step
    assert abs(2*pi*np.mean(f(grid)*g)/ratio - 1) < 1e-2

# ---- Lines with random directions in space ----
k0 = np.sqrt(2*kT0/h2m)
kvec = np.array([0.0, 0.0, k0])
loss = np.zeros(3)
cx, cw = np.polynomial.legendre.leggauss(12)
for c, w in zip(cx, cw):
    for az in 2*pi*np.arange(8)/8:
        s = np.sqrt(1 - c*c)
        line = np.array([s*np.cos(az), s*np.sin(az), c])
        for th in 2*pi*(np.arange(12) + 0.5)/12:
            kout = (kvec*np.cos(th) + np.cross(line, kvec)*np.sin(th)
                    + line*(line @ kvec)*(1 - np.cos(th)))
            dk = kvec - kout
            v2 = 0.5*(2*pi*A)**2/(dk @ dk)
            loss += w/2/8*2*pi/12*v2*dk/k0
loss *= N/(2*pi*hbar*h2m)
assert abs(loss[2]*tau_formula(kT0) - 1) < 1e-9
assert np.hypot(loss[0], loss[1]) < 1e-9*loss[2]
# times are scaled by tau(kT) so that the integrand is of order one
tau_kT = tau_formula(kT0)
num = quad(lambda s: s**1.5*(tau_formula(kT0*s)/tau_kT)*np.exp(-s), 0, 60)[0]
den = quad(lambda s: s**0.5*np.exp(-s), 0, 60)[0]
mu_random = e_over_m*tau_kT*(2/3)*num/den
assert abs(mu_random/mobility_formula(T0) - 20/16) < 1e-6

# ---- Size of neglected effects ----
# Born approximation: phase collected on a straight path past the line
phi, s0 = 0.6, 1.7


def path_pair(t):
    return sum((s0*np.cos(phi) + u*np.sin(phi))/(s0**2 + u**2)
               for u in (t, -t))


assert abs(quad(path_pair, 0, np.inf)[0] - pi*np.cos(phi)) < 1e-7
eta_kT = A/(h2m*k0)


def eikonal_ratio(T):
    def integrand(s):
        X = pi*A/np.sqrt(2*h2m*k_B*T*s)
        return s**2*np.exp(-s)*X**2/(1 - j0(2*X))/2
    return quad(integrand, 1e-8, 50, limit=400)[0]


def kane_ratio(T):
    a = k_B*T/gap
    top = quad(lambda s: (s*(1 + a*s))**2.5/(1 + 2*a*s)**2*np.exp(-s),
               0, 60)[0]
    bottom = quad(lambda s: (s*(1 + a*s))**0.5*(1 + 2*a*s)*np.exp(-s),
                  0, 60)[0]
    return top/bottom/(gamma(3.5)/gamma(1.5))


def local_exponent(ratio):
    return 1 + np.log(ratio(310.0)/ratio(290.0))/np.log(310/290)


# Degeneracy
n_nm = n_cm*1e-21
Nc = 2*(kT0/(2*pi*h2m))**1.5                      # nm^-3


def fermi(j, z):
    return quad(lambda s: s**j/(np.exp(s - z) + 1), 0, 60)[0]/gamma(j + 1)


z0 = brentq(lambda z: fermi(0.5, z) - n_nm/Nc, -15, 5)
degeneracy_ratio = fermi(1.5, z0)/fermi(0.5, z0)

# Free-carrier screening and charged lines
coulomb = const.e/const.epsilon_0*1e9/eps_r       # e^2/eps in eV nm
kappa = np.sqrt(n_nm*coulomb/kT0)                 # nm^-1
theta = 2*pi*(np.arange(4000) + 0.5)/4000
q2 = 2*k0**2*(1 - np.cos(theta))
screen_rate = np.mean((q2/(q2 + kappa**2))**2)


def charged_rate(E):
    k2 = 2*E/h2m
    return (N/(hbar*h2m)*(coulomb*line_charge)**2
            / (kappa*(kappa**2 + 4*k2)**1.5))


direct = (N/(2*pi*hbar*h2m)*2*pi
          * np.mean((coulomb*line_charge/(q2 + kappa**2))**2
                    * (1 - np.cos(theta))))
assert abs(direct/charged_rate(kT0) - 1) < 1e-8
mu_charged = e_over_m*quad(
    lambda s: s*np.exp(-s)/(charged_rate(kT0*s)*1e-12), 0, 60)[0]*1e-12
mu0 = mobility_formula(T0)
charge_equal = line_charge*np.sqrt(mu_charged/mu0)

# ---- Printed numbers ----
print(f"Input effective mass: {mass_ratio} m_e")
print(f"Input deformation potential E1: {E1} eV")
print(f"Input Burgers length: {burgers} nm")
print(f"Input Poisson ratio: {nu}")
print(f"Input dislocation density: {N_cm:.1e} cm^-2")
print(f"Input electron density: {n_cm:.1e} cm^-3")
print(f"Input band gap: {gap} eV; relative permittivity: {eps_r}")
print(f"Input temperature: {T0} K; kT: {kT0:.5f} eV")
print(f"Elastic factor ((1-nu)/(1-2nu))^2: {elastic_factor:.4f}")
print(f"Potential strength A: {A:.4f} eV nm")
print(f"Wavenumber at E=kT: {k0:.4f} nm^-1")
print(f"Relaxation time at E=kT: {tau_formula(kT0)*1e12:.4f} ps")
speed = np.sqrt(2*kT0*const.e/mass)               # m/s
print(f"Mean free path at E=kT: {speed*tau_formula(kT0)*1e9:.0f} nm")
print(f"Mean line spacing N^(-1/2): {N**-0.5:.0f} nm")
for T in (200.0, 300.0, 400.0):
    print(f"Mobility at {T:.0f} K, formula: {mobility_formula(T):.4e} cm2/Vs")
    print(f"Mobility at {T:.0f} K, quadrature: {mu_numeric[T]:.4e} cm2/Vs")
print(f"Temperature exponent from quadrature: {exponent:.6f}")
print(f"Dilatation-only mobility, random line directions, 300 K: {mu_random:.4e} cm2/Vs")
print(f"Aligned Burgers vectors, mobility ratio along b: {ratio_along:.4f}")
print(f"Aligned Burgers vectors, ratio across b: {ratio_across:.4f}")
print(f"Born parameter eta at E=kT: {eta_kT:.4f}; pi*eta: {pi*eta_kT:.4f}")
print(f"Eikonal/Born mobility ratio, 300 K: {eikonal_ratio(T0):.3f}")
print(f"Local T exponent, eikonal: {local_exponent(eikonal_ratio):.3f}")
print(f"Nonparabolic/parabolic mobility ratio: {kane_ratio(T0):.3f}")
print(f"Local T exponent, nonparabolic: {local_exponent(kane_ratio):.3f}")
print(f"Effective density of states: {Nc*1e21:.3e} cm^-3")
print(f"Fermi-Dirac/Boltzmann mobility ratio: {degeneracy_ratio:.4f}")
print(f"Screening length: {1/kappa:.1f} nm")
print(f"Screened/unscreened strain rate at E=kT: {screen_rate:.3f}")
print(f"Input line charge: {line_charge} e/nm")
print(f"Born mobility from charged lines alone: {mu_charged:.3e} cm2/Vs")
print(f"Line charge giving equal Born mobilities: {charge_equal:.4f} e/nm")
print(f"Input rough lattice mobility: {mu_lattice:.1e} cm2/Vs")
mu_sum = 1/(1/mu0 + 1/mu_lattice)
print(f"Lattice plus strain mobility (added inverse mobilities, rough): {mu_sum:.3e} cm2/Vs")
print(f"Density for strain = lattice: {N_cm*mu0/mu_lattice:.2e} cm^-2")
print("every check passed")
```

Printed output:

```
Input effective mass: 0.023 m_e
Input deformation potential E1: 5.0 eV
Input Burgers length: 0.43 nm
Input Poisson ratio: 0.35
Input dislocation density: 1.0e+10 cm^-2
Input electron density: 5.0e+15 cm^-3
Input band gap: 0.35 eV; relative permittivity: 15.0
Input temperature: 300.0 K; kT: 0.02585 eV
Elastic factor ((1-nu)/(1-2nu))^2: 4.6944
Potential strength A: 0.1579 eV nm
Wavenumber at E=kT: 0.1249 nm^-1
Relaxation time at E=kT: 1.3825 ps
Mean free path at E=kT: 869 nm
Mean line spacing N^(-1/2): 100 nm
Mobility at 200 K, formula: 1.4096e+05 cm2/Vs
Mobility at 200 K, quadrature: 1.4096e+05 cm2/Vs
Mobility at 300 K, formula: 2.1144e+05 cm2/Vs
Mobility at 300 K, quadrature: 2.1144e+05 cm2/Vs
Mobility at 400 K, formula: 2.8192e+05 cm2/Vs
Mobility at 400 K, quadrature: 2.8192e+05 cm2/Vs
Temperature exponent from quadrature: 1.000000
Dilatation-only mobility, random line directions, 300 K: 2.6430e+05 cm2/Vs
Aligned Burgers vectors, mobility ratio along b: 2.5257
Aligned Burgers vectors, ratio across b: 0.7164
Born parameter eta at E=kT: 0.3816; pi*eta: 1.1988
Eikonal/Born mobility ratio, 300 K: 1.228
Local T exponent, eikonal: 0.770
Nonparabolic/parabolic mobility ratio: 0.609
Local T exponent, nonparabolic: 0.612
Effective density of states: 8.753e+16 cm^-3
Fermi-Dirac/Boltzmann mobility ratio: 1.0101
Screening length: 65.5 nm
Screened/unscreened strain rate at E=kT: 0.909
Input line charge: 0.1 e/nm
Born mobility from charged lines alone: 9.093e+04 cm2/Vs
Line charge giving equal Born mobilities: 0.0656 e/nm
Input rough lattice mobility: 3.0e+04 cm2/Vs
Lattice plus strain mobility (added inverse mobilities, rough): 2.627e+04 cm2/Vs
Density for strain = lattice: 7.05e+10 cm^-2
every check passed
```
